# Split-off states of a level at the end of a chain

A level coupled to a band of finite width can broaden into a resonance, and it can also send bound states out of the band. This guide derives when that happens for a level at the end of a semi-infinite chain, the Newns–Anderson model with a semi-elliptic band. At each **Predict** prompt, stop and write down an answer before reading on.

## 1. Premises and conventions

The electrons are independent, and spin is left out. The orthonormal basis consists of one orbital $|a\rangle$ and the chain orbitals $|1\rangle,|2\rangle,\dots$ The Hamiltonian is

$$H=e_a|a\rangle\langle a|+V\big(|a\rangle\langle1|+|1\rangle\langle a|\big)+H_c,$$
$$H_c=t\sum_{n\ge1}\big(|n\rangle\langle n+1|+|n+1\rangle\langle n|\big),$$

with $t>0$ and $V>0$. Energies are measured from the chain's on-site energy, so the band is centred at zero.

Write $H_c=t(S+S^\dagger)$, where $S^\dagger$ moves every orbital one site along. Both $S$ and $S^\dagger$ have norm 1, so the norm of $H_c$ is at most $2t$. The spectrum of $H_c$ therefore lies within $[-2t,2t]$.

For complex $z$ away from the spectrum, define

$$G_{aa}(z)=\langle a|(z-H)^{-1}|a\rangle,\qquad g(z)=\langle1|(z-H_c)^{-1}|1\rangle .$$

Retarded functions are the limits $z=E+i\eta$, $\eta\to0^+$.

## 2. Eliminate the chain

**Predict.** The chain has infinitely many orbitals. Which single function of energy will represent it in the equation for $G_{aa}$?

Take the column $a$ of $(z-H)G=1$. Its first row reads

$$(z-e_a)G_{aa}-VG_{1a}=1 .$$

The chain rows, collected into a vector $G_{ca}$, read $(z-H_c)G_{ca}=V|1\rangle G_{aa}$. Inverting $z-H_c$ and projecting on $\langle1|$ gives $G_{1a}=g\,V\,G_{aa}$. Insert this into the first row:

$$\boxed{G_{aa}(z)=\frac{1}{z-e_a-\Sigma(z)},\qquad \Sigma(z)=V^2g(z)}$$

The answer is $g$, the Green's function at the end of the isolated chain.

## 3. Find the end-site Green's function

**Predict.** Cut the bond between sites 1 and 2. What does the part that starts at site 2 look like?

It is the same semi-infinite chain again. Section 2 therefore applies with site 1 in the role of $a$, level energy zero and coupling $t$:

$$g=\frac{1}{z-t^2g}\quad\Longrightarrow\quad t^2g^2-zg+1=0 .$$

To solve it, set

$$z=t\left(\lambda+\frac1\lambda\right),\qquad|\lambda|<1 .$$

The two roots are $\lambda/t$ and $1/(\lambda t)$, since their sum is $z/t^2$ and their product is $1/t^2$.

The choice $|\lambda|<1$ is possible for every $z$ outside $[-2t,2t]$: the two candidates $\lambda$ and $1/\lambda$ have equal modulus when $\lambda=e^{i\varphi}$, and then $z=2t\cos\varphi$ lies on the segment. Off the segment the two roots stay distinct, and $g$ is continuous there, so it follows one root throughout this connected region. At large $|z|$ the resolvent vanishes, which selects the small root:

$$g=\frac{\lambda}{t}.$$

For real $E$ outside the band this reads

$$g(E)=\frac{E-\operatorname{sgn}(E)\sqrt{E^2-4t^2}}{2t^2},\qquad |E|>2t,$$

with $0<\lambda<1$ above the band and $-1<\lambda<0$ below it.

Inside the band put $E=2t\cos\varphi$ with $0<\varphi<\pi$. A retarded diagonal element has a non-positive imaginary part, so $\lambda\to e^{-i\varphi}$. The density of states on the end site is then

$$-\frac1\pi\operatorname{Im}g=\frac{\sin\varphi}{\pi t}=\frac{\sqrt{4t^2-E^2}}{2\pi t^2},$$

which is the semi-ellipse in the model's name.

## 4. Turn a pole into a bound state

Let $\psi$ be a normalised eigenvector of $H$ with real energy $|E|>2t$. Call its amplitude on the level $c_a$ and its chain part $|\chi\rangle$. The chain rows of $H\psi=E\psi$ give

$$|\chi\rangle=Vc_a(E-H_c)^{-1}|1\rangle,$$

where the inverse exists because $E$ lies outside the spectrum of $H_c$. If $c_a$ were zero, the whole vector would vanish; hence $c_a\ne0$. The remaining row is $(E-e_a)c_a=V\langle1|\chi\rangle=V^2g(E)c_a$, so

$$f(E)\equiv E-e_a-V^2g(E)=0 .$$

Conversely, a zero of $f$ outside the band supplies an eigenvector through the same formulas. Bound states outside the band and zeros of $f$ correspond one to one.

**Predict.** The weight on the level is $Z=|c_a|^2$. Which property of $\Sigma$ at the bound-state energy will fix it?

Normalisation gives

$$1=|c_a|^2\left[1+V^2\langle1|(E-H_c)^{-2}|1\rangle\right].$$

Differentiating the resolvent gives $g'(E)=-\langle1|(E-H_c)^{-2}|1\rangle$. The slope of the self-energy therefore fixes the weight:

$$\boxed{Z=\frac{1}{1-\Sigma'(E)}\bigg|_{E=E_0}}$$

Here $E_0$ is the zero of $f$. Since $f'=1-\Sigma'$, expanding $f$ about $E_0$ gives $G_{aa}\simeq Z/(E-E_0)$, so $Z$ is also the residue of the pole.

To make the slope explicit, use $dE/d\lambda=t(1-1/\lambda^2)$:

$$g'(E)=\frac{1/t}{t(1-1/\lambda^2)}=-\frac{\lambda^2}{t^2(1-\lambda^2)} .$$

Hence

$$Z=\frac{1-\lambda^2}{1-\lambda^2+(V^2/t^2)\lambda^2}.$$

## 5. Decide when a state splits off

**Predict.** Outside the band $g'<0$, so $f'>1$. How many zeros can $f$ have above the band, and which single value of $f$ decides whether there is one?

A strictly increasing function has at most one zero on $E>2t$. At large $E$, $f\to+\infty$. At the upper edge $\lambda\to1$ and $g\to1/t$, so

$$f(2t^+)=2t-e_a-\frac{V^2}{t}.$$

A zero exists precisely when this edge value is negative. If it vanishes, the zero sits at the edge itself and not above the band.

Below the band $f\to-\infty$ as $E\to-\infty$, and $f$ rises towards its value at the lower edge, where $g\to-1/t$:

$$f(-2t^-)=-2t-e_a+\frac{V^2}{t}.$$

A zero exists precisely when this value is positive. The two criteria are

$$\boxed{\text{above: } e_a>2t-\frac{V^2}{t},\qquad \text{below: } e_a<-2t+\frac{V^2}{t}}$$

**Predict.** Put the level at the band centre, $e_a=0$. Can one state split off without the other?

Both criteria become $V^2>2t^2$. Two states appear together, one on each side, once the coupling passes this value.

## 6. Solve for the energies

Write $y=1/\lambda$, so that $E=t(y+1/y)$ and $g=1/(ty)$. Multiplying $f=0$ by $y/t$ turns it into a quadratic:

$$y^2-\frac{e_a}{t}\,y+1-\frac{V^2}{t^2}=0,$$
$$y_\pm=\frac{e_a}{2t}\pm\sqrt{\frac{e_a^2}{4t^2}-1+\frac{V^2}{t^2}} .$$

A state above the band needs $y>1$. Section 5 allows one such root at most, so when it exists it must be the larger root, $y_+$. By the same reasoning a state below the band has $y<-1$ and belongs to $y_-$.

For $e_a=0$ this gives $y_\pm=\pm\sqrt{V^2/t^2-1}$, and therefore

$$E_\pm=\pm\frac{V^2}{\sqrt{V^2-t^2}},\qquad V^2>2t^2 .$$

## 7. Specialise to a shifted surface site

Now set $V=t$. The level $a$ has become the first site of a uniform chain, and its energy shift $e_a$ is what distinguishes it. A state bound to such a shifted surface site is a Tamm state.

**Predict.** What happens to the constant term of the quadratic, and how large must the shift be?

The constant term vanishes. The non-zero root is $y=e_a/t$, so $\lambda=t/e_a$. The requirement $|\lambda|<1$ becomes $|e_a|>t$, in agreement with both boxed criteria at $V=t$. The energy and weight follow:

$$\boxed{E_0=e_a+\frac{t^2}{e_a},\qquad Z=1-\frac{t^2}{e_a^2},\qquad |e_a|>t}$$

A positive shift puts the state above the band, a negative one below it.

The amplitudes along the chain come from the rows of $H\psi=E_0\psi$. The trial form $c_n=c_a\lambda^n$ satisfies every chain row, because

$$t(c_{n-1}+c_{n+1})=t\left(\frac1\lambda+\lambda\right)c_n=E_0c_n,\qquad c_0\equiv c_a .$$

The probability on chain site $n$ is thus $Z\lambda^{2n}$. Adding the surface site and the next $m-1$ sites gives

$$P_m=(1-\lambda^2)\sum_{n=0}^{m-1}\lambda^{2n}=1-\lambda^{2m}.$$

**Predict.** The orbital $|a\rangle$ has total spectral weight 1. Where is the part that the Tamm state does not carry?

It is in the band. For $V=t$ the recursion of Section 3 gives $E-\Sigma=1/g=te^{i\varphi}$, hence $G_{aa}=1/(te^{i\varphi}-e_a)$ and

$$A_a(E)=-\frac1\pi\operatorname{Im}G_{aa}=\frac{\sqrt{4t^2-E^2}}{2\pi\,(t^2+e_a^2-Ee_a)} .$$

For $|e_a|>t$ the bracket in the denominator is at least $(|e_a|-t)^2>0$ throughout the band. The density is therefore finite, and no further bound state hides in the band or at its edges. Completeness then requires

$$\int_{-2t}^{2t}A_a(E)\,dE=1-Z=\frac{t^2}{e_a^2}.$$

## 8. Numerical illustration

Consider a model wire with one orbital per site, whose outermost site is shifted upwards. The assumed hopping is $t=$ 0.5 eV, and the assumed shift is $e_a=$ 0.8 eV. The coupling of the surface site to its neighbour is $V=t$.

**Predict.** Does this shift pass the threshold, and on which side of the band does the state appear?

The threshold is $2t-V^2/t=t$. The shift exceeds it and is positive, so one state lies above the band. The criterion for a state below, $e_a<-t$, fails.

| Quantity | Formula | Value |
|---|---|---|
| Upper band edge | $2t$ | 1.0000 eV |
| Tamm-state energy | $e_a+t^2/e_a$ | 1.1125 eV |
| Distance from the edge | $E_0-2t$ | 0.1125 eV |
| Amplitude ratio per site | $\lambda=t/e_a$ | 0.625 |
| Weight on the surface site | $Z=1-\lambda^2$ | 0.609 |
| Weight on the next site | $Z\lambda^2$ | 0.238 |
| Weight on the first three sites | $1-\lambda^6$ | 0.940 |
| Surface-orbital weight left in the band | $\lambda^2$ | 0.391 |

In this model the Tamm state carries more than half of the surface orbital's spectral weight, and the band carries the rest.